**Six sign regions of the photothermoelectric voltage in a graphene junction**

The program tests $V=(S_2-S_1)\Delta T$ with $S=-A\mu/(\mu^2+D^2)$, where $\mu$ is the chemical potential from neutrality, $S_1,S_2$ are the Seebeck coefficients of the left and right halves, and $\Delta T$ is the electron temperature rise at the junction, averaged over the strip width. Here $A=2\pi^2k_B^2T/3$ and $D^2=\Delta^2+\pi^2(k_BT)^2/3$ in units of the elementary charge, and $\Delta$ sets the energy scale of the conductivity. It asserts that the closed Seebeck formula agrees with quadrature of the transport integrals, and that the voltage law agrees with a two-dimensional current-continuity solution for an off-centre hot spot. It also asserts that the junction heating formula agrees with a finite-difference solution. Counting connected sign regions gives six for the model and for a second conductivity law, but two for a monotonic $S$ or a density window short of the peak. A closed loop in the plane of the two gate voltages shows six sign changes. For the example at 300 K, the peak $|S|$ is 105 µV/K at $D=0.0695$ eV, and the six sample voltages alternate in sign with magnitudes of 107 and 529 µV. Adding the estimated built-in-field photovoltage leaves six regions.

## Check in Python

```python
# Result under test: a locally heated graphene junction gives the voltage
#   V = phi_right - phi_left = (S2 - S1) * dT,
# and, for conductivity sigma(E) = sigma_min * (1 + E^2/Delta^2),
#   S(mu) = -A mu / (mu^2 + D^2),  A = 2 pi^2 kB^2 T / 3,
#   D^2 = Delta^2 + pi^2 (kB T)^2 / 3   (unit charge),
# so V vanishes on mu1 = mu2 and on mu1*mu2 = D^2: six sign regions.
# mu1, mu2: chemical potentials (eV) of left and right half from neutrality.
# dT: electron temperature rise at the junction, averaged over the strip width.
# S: Seebeck coefficient.
# Internal units: energies in eV, all other quantities in SI.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid, cumulative_trapezoid
from scipy.linalg import solve_banded
from scipy.ndimage import label
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erfcx, expit

q_e = const.e
kB = const.k / q_e                       # eV/K
hbar = const.hbar / q_e                  # eV s

# Chosen inputs, rough typical values for graphene on SiO2
T_bath = 300.0                           # K
velocity = 1.0e6                         # m/s
mobility = 0.5                           # m^2/(V s)
sigma_min = 4 * q_e**2 / const.h         # S
cooling = 5.0e4                          # W/(m^2 K), electrons to lattice
power, absorbed = 20e-6, 0.023           # W, absorbed fraction
spot, width, arm = 250e-9, 2e-6, 5e-6    # m: spot standard deviation per axis, strip width, half length
d_back, d_top, eps_ox = 300e-9, 30e-9, 3.9
photon_energy, lifetime = 2.0, 1e-12     # eV, s
junction_half_width = 50e-9              # m
kappa_oxide = 1.4                        # W/(m K)
barrier, tunnel_mass, breakdown = 3.5, 0.4, 10.0   # eV, m_e, MV/cm

n_floor = sigma_min / (q_e * mobility)
Delta = hbar * velocity * np.sqrt(np.pi * n_floor)
D = np.sqrt(Delta**2 + (np.pi * kB * T_bath)**2 / 3)
A = 2 * np.pi**2 * kB**2 * T_bath / 3

# Thermal averages with the weight -df/dE, by direct quadrature
x_th = np.linspace(-40, 40, 1601)
weight = 0.25 / np.cosh(x_th / 2)**2 * (x_th[1] - x_th[0])


def conductivity(energy):
    return sigma_min * (1 + (energy / Delta)**2)


def averages(mu, sigma=conductivity, T=T_bath):
    kT = kB * T
    s = sigma(np.atleast_1d(mu)[:, None] + kT * x_th)
    return s @ weight, kT * (s @ (weight * x_th)), kT**2 * (s @ (weight * x_th**2))


def seebeck(mu, sigma=conductivity, T=T_bath):
    k0, k1, _ = averages(mu, sigma, T)
    return -k1 / (k0 * T)


def heat_conductance(mu):
    k0, k1, k2 = averages(mu)
    return (k2 - k1**2 / k0) / T_bath


def density(mu):
    def cold(energy):
        return np.sign(energy) * energy**2 / (np.pi * (hbar * velocity)**2)
    return averages(mu, cold)[0]


# Closed Seebeck formula against the transport integral
mu_test = np.array([-0.23, -0.05, 0.01, 0.07, 0.3])
for T in (77.0, 300.0, 400.0):
    D2 = Delta**2 + (np.pi * kB * T)**2 / 3
    closed = -2 * np.pi**2 * kB**2 * T / 3 * mu_test / (mu_test**2 + D2)
    assert np.allclose(seebeck(mu_test, T=T), closed, rtol=1e-8)

# Position of the extremum and the partner with equal Seebeck coefficient
turn = minimize_scalar(lambda m: 1e6 * seebeck(m)[0], bounds=(0.01, 0.3),
                       method="bounded", options={"xatol": 1e-9}).x
assert abs(turn / D - 1) < 1e-4
mu_far = 0.2
partner = brentq(lambda m: 1e6 * (seebeck(m)[0] - seebeck(mu_far)[0]), 0.001, turn)
assert abs(partner * mu_far / D**2 - 1) < 1e-6

# Factorized difference against the transport integral
rng = np.random.default_rng(4)
m1, m2 = rng.uniform(-0.3, 0.3, (2, 50))
factored = A * (m2 - m1) * (m1 * m2 - D**2) / ((m1**2 + D**2) * (m2**2 + D**2))
assert np.allclose(seebeck(m2) - seebeck(m1), factored, rtol=1e-7, atol=1e-13)

# Carrier density: thermal weight form against states times occupation
kT0 = kB * T_bath
direct = quad(lambda E: 2 * E / (np.pi * (hbar * velocity)**2)
              * (expit((0.1 - E) / kT0) - expit((-0.1 - E) / kT0)), 0, 1.5,
              points=[0.1], limit=200)[0]
assert abs(density(0.1)[0] / direct - 1) < 1e-3

mu_table = np.linspace(-0.5, 0.5, 2001)
n_table = density(mu_table)
assert np.all(np.diff(n_table) > 0)
n_turn = density(D)[0]


def count_regions(voltage):
    return label(voltage > 0)[1] + label(voltage < 0)[1]


def difference(s):
    return s[None, :] - s[:, None]


def mu_grid(half_range):
    return np.interp(np.linspace(-half_range, half_range, 241), n_table, mu_table)


window = 4e16                            # m^-2
mu_map = mu_grid(window)
regions = count_regions(difference(seebeck(mu_map)))
regions_small = count_regions(difference(seebeck(mu_grid(0.8 * n_turn))))
regions_monotone = count_regions(difference(-np.tanh(mu_map / D)))
regions_other = count_regions(difference(seebeck(
    mu_map, lambda E: sigma_min * np.sqrt(1 + (E / Delta)**2))))
assert (regions, regions_small, regions_monotone, regions_other) == (6, 2, 2, 6)


# Two-dimensional current continuity with an off-centre hot spot of 1 K
def strip_voltage(s1, s2, g1, g2):
    nx, ny, h = 40, 12, 0.1
    ground, probe = nx * ny, nx * ny + 1
    matrix, rhs = np.zeros((probe + 1, probe + 1)), np.zeros(probe + 1)

    def temp(x, y):
        return np.exp(-(x**2 + (y - 0.3)**2) / (2 * 0.3**2))

    def branch(a, b, g, emf):
        matrix[a, a] += g
        matrix[b, b] += g
        matrix[a, b] -= g
        matrix[b, a] -= g
        rhs[a] += g * emf
        rhs[b] -= g * emf

    for j in range(ny):
        y = (j + 0.5) * h
        for i in range(nx + 1):
            face = (i - nx // 2) * h
            a, b, resistance, emf = ground, probe, 0.0, 0.0
            if i > 0:
                s, g = (s1, g1) if i <= nx // 2 else (s2, g2)
                a = (i - 1) * ny + j
                resistance += 0.5 / g
                emf += s * (temp(face, y) - temp(face - h / 2, y))
            if i < nx:
                s, g = (s1, g1) if i < nx // 2 else (s2, g2)
                b = i * ny + j
                resistance += 0.5 / g
                emf += s * (temp(face + h / 2, y) - temp(face, y))
                if j < ny - 1:
                    xc = face + h / 2
                    branch(b, b + 1, g, s * (temp(xc, y + h) - temp(xc, y)))
            branch(a, b, 1 / resistance, emf)
    keep = np.arange(probe + 1) != ground
    phi = np.linalg.solve(matrix[np.ix_(keep, keep)], rhs[keep])
    mean_rise = np.mean(temp(0.0, (np.arange(ny) + 0.5) * h))
    return phi[-1], mean_rise


v_strip, mean_rise = strip_voltage(-2.0, 3.0, 1.0, 4.0)
assert abs(v_strip / (5.0 * mean_rise) - 1) < 1e-6

# Heating: closed junction value and finite-difference solution
q_peak = absorbed * power / (width * np.sqrt(2 * np.pi) * spot)


def junction_rise(k1, k2):
    xi1, xi2 = np.sqrt(k1 / cooling), np.sqrt(k2 / cooling)
    overlap = erfcx(spot / (np.sqrt(2) * xi1)) + erfcx(spot / (np.sqrt(2) * xi2))
    return q_peak * np.sqrt(np.pi / 2) * spot * overlap / (k1 / xi1 + k2 / xi2)


x_node = np.linspace(-arm, arm, 2001)
x_face = (x_node[1:] + x_node[:-1]) / 2
step = x_node[1] - x_node[0]
source = q_peak * np.exp(-x_node**2 / (2 * spot**2))


def solve_heat(k_face):
    band = np.zeros((3, x_node.size - 2))
    band[0, 1:] = -k_face[1:-1] / step**2
    band[1] = (k_face[:-1] + k_face[1:]) / step**2 + cooling
    band[2, :-1] = -k_face[1:-1] / step**2
    return np.concatenate(([0], solve_banded((1, 1), band, source[1:-1]), [0]))


# Built-in-field photovoltage, with photocarriers of both signs.
# The extra conductivity ignores carrier sweep-out, so at a sharp junction
# this overestimates the voltage.
extra_sigma = 2 * q_e * mobility * lifetime * q_peak / (photon_energy * q_e)


def field_voltage(a, b):
    m = np.linspace(a, b, 401)
    return -extra_sigma * trapezoid(1 / averages(m)[0], m)


kap = heat_conductance(mu_map)
rise_map = junction_rise(kap[:, None], kap[None, :])
assert np.all(rise_map > 0)
field_integral = cumulative_trapezoid(1 / averages(mu_map)[0], mu_map, initial=0)
total_map = (difference(seebeck(mu_map)) * rise_map
             - extra_sigma * difference(field_integral))
regions_total = count_regions(total_map)
assert regions_total == 6

# Gates: electrostatics with quantum capacitance, then a closed loop
c_back = eps_ox * const.epsilon_0 / (q_e * d_back)
c_top = eps_ox * const.epsilon_0 / (q_e * d_top)


def mu_from_gates(vb, vt):
    left = np.interp(vb, n_table / c_back + mu_table, mu_table)
    right = np.interp(c_back * vb + c_top * vt,
                      n_table + (c_back + c_top) * mu_table, mu_table)
    return left, right


t = np.linspace(-1, 1, 400, endpoint=False)
one = np.ones_like(t)
vb_max, vt_max = 45.0, 6.0
loop_b = vb_max * np.concatenate((one, -t, -one, t))
loop_t = vt_max * np.concatenate((t, one, -t, -one))
loop1, loop2 = mu_from_gates(loop_b, loop_t)
loop_sign = np.sign(seebeck(loop2) - seebeck(loop1))
sign_changes = int(np.sum(loop_sign != np.roll(loop_sign, 1)))
assert sign_changes == 6

# One operating point in each region, ordered around the origin
points = [(0.20, 0.10), (0.10, 0.20), (-0.15, 0.15),
          (-0.20, -0.10), (-0.10, -0.20), (0.15, -0.15)]
rows = []
for a, b in points:
    s1, s2 = seebeck([a, b])
    k1, k2 = heat_conductance([a, b])
    n1, n2 = density([a, b])
    vb = n1 / c_back + a
    vt = b + (n2 - c_back * (vb - b)) / c_top
    assert np.allclose(mu_from_gates(vb, vt), (a, b), atol=1e-5)
    rise = junction_rise(k1, k2)
    voltage = (s2 - s1) * rise
    profile = solve_heat(np.where(x_face < 0, k1, k2))
    numeric = -np.sum(np.where(x_face < 0, s1, s2) * np.diff(profile))
    assert abs(numeric / voltage - 1) < 2e-3     # second-order grid error
    mu_x = a + (b - a) * (1 + np.tanh(x_face / junction_half_width)) / 2
    smooth = -np.sum(seebeck(mu_x) * np.diff(solve_heat(heat_conductance(mu_x))))
    rows.append((vb, vt, n1, n2, s1, s2, rise, voltage, smooth, field_voltage(a, b),
                 np.sqrt(k1 / cooling), np.sqrt(k2 / cooling)))
rows = np.array(rows)
V = rows[:, 7]
assert np.all(V * np.roll(V, 1) < 0)
assert np.all(V * rows[:, 8] > 0)
assert np.all(np.abs(rows[:, 9]) < np.abs(V))

field = max(np.max(np.abs(rows[:, 0])) / d_back, np.max(np.abs(rows[:, 1])) / d_top)
tunnel_exponent = (4 * np.sqrt(2 * tunnel_mass * const.m_e) * (barrier * q_e)**1.5
                   / (3 * const.hbar * q_e * field))
lattice_rise = absorbed * power * d_back / (kappa_oxide * np.pi * (2 * spot)**2)
assert field * 1e-8 < breakdown and tunnel_exponent > 50
assert lattice_rise < 0.2 * rows[:, 6].min()

print(f"bath temperature {T_bath:.0f} K, kB*T {kT0:.5f} eV")
print(f"velocity {velocity:.1e} m/s, mobility {mobility*1e4:.0f} cm2/Vs")
print(f"floor of sigma(E), before thermal averaging, {sigma_min*1e3:.4f} mS")
print(f"electron cooling {cooling:.1e} W/m2K")
print(f"laser power {power*1e6:.0f} uW, absorbed fraction {absorbed}")
print(f"spot standard deviation per axis {spot*1e9:.0f} nm, strip width {width*1e9:.0f} nm")
print(f"contact distance from junction {arm*1e9:.0f} nm")
print(f"SiO2: back {d_back*1e9:.0f} nm, top {d_top*1e9:.0f} nm, eps {eps_ox}")
print(f"gate densities per volt: back {c_back*1e-4:.3e}, top {c_top*1e-4:.3e} cm^-2/V")
print(f"floor density {n_floor*1e-4:.3e} cm^-2")
print(f"Delta {Delta:.4f} eV, D {D:.4f} eV, numerical peak {turn:.4f} eV")
print(f"Seebeck prefactor A {A*1e6:.3f} uV eV/K")
print(f"peak |S| {abs(seebeck(turn)[0])*1e6:.1f} uV/K at n {n_turn*1e-4:.3e} cm^-2")
print(f"partner of mu {mu_far:.2f} eV: {partner:.4f} eV")
print(f"partner density {density(partner)[0]*1e-4:.3e} cm^-2")
print(f"regions, density window +-{window*1e-4:.1e} cm^-2: {regions}")
print(f"regions, window of 0.8 peak density: {regions_small}")
print(f"regions, monotonic S: {regions_monotone}")
print(f"regions, square-root conductivity law: {regions_other}")
print(f"regions with built-in-field voltage added: {regions_total}")
print(f"gate loop +-{vb_max:.0f} V back, +-{vt_max:.0f} V top: {sign_changes} sign changes")
print(f"2D strip: V/[(S2-S1)*mean dT] = {v_strip/(5*mean_rise):.8f}")
print("point: mu1 mu2 (eV), Vback Vtop (V), n1 n2 (1e12 cm^-2)")
for i, ((a, b), r) in enumerate(zip(points, rows), 1):
    print(f"{i}: {a:+.2f} {b:+.2f}, {r[0]:+.2f} {r[1]:+.3f}, "
          f"{r[2]*1e-16:+.3f} {r[3]*1e-16:+.3f}")
print("point: S1 S2 (uV/K), dT (K), V (uV)")
for i, r in enumerate(rows, 1):
    print(f"{i}: {r[4]*1e6:+.1f} {r[5]*1e6:+.1f}, {r[6]:.2f}, {r[7]*1e6:+.1f}")
print("point: V smooth junction (uV), built-in-field voltage, overestimate (uV)")
for i, r in enumerate(rows, 1):
    print(f"{i}: {r[8]*1e6:+.1f}, {r[9]*1e6:+.1f}")
print(f"junction half width {junction_half_width*1e9:.0f} nm")
print(f"photon energy {photon_energy:.1f} eV, carrier lifetime {lifetime*1e12:.1f} ps")
print(f"cooling lengths {rows[:,10:].min()*1e9:.0f} to {rows[:,10:].max()*1e9:.0f} nm")
print(f"largest width-averaged dT/T {rows[:,6].max()/T_bath:.4f}")
print(f"lattice heating, intensity-weighted mean without sideways spreading, {lattice_rise:.3f} K")
print(f"largest gate voltage/oxide thickness at the six points {field*1e-8:.2f} MV/cm, rough breakdown {breakdown:.0f} MV/cm")
print(f"tunnel barrier {barrier} eV, mass {tunnel_mass} m_e, exponent {tunnel_exponent:.0f}")
print(f"Mott turning point too low by {100*(1-Delta/D):.1f} %")
print("success")
```

Printed output:

```
bath temperature 300 K, kB*T 0.02585 eV
velocity 1.0e+06 m/s, mobility 5000 cm2/Vs
floor of sigma(E), before thermal averaging, 0.1550 mS
electron cooling 5.0e+04 W/m2K
laser power 20 uW, absorbed fraction 0.023
spot standard deviation per axis 250 nm, strip width 2000 nm
contact distance from junction 5000 nm
SiO2: back 300 nm, top 30 nm, eps 3.9
gate densities per volt: back 7.184e+10, top 7.184e+11 cm^-2/V
floor density 1.934e+11 cm^-2
Delta 0.0513 eV, D 0.0695 eV, numerical peak 0.0695 eV
Seebeck prefactor A 14.658 uV eV/K
peak |S| 105.4 uV/K at n 5.034e+11 cm^-2
partner of mu 0.20 eV: 0.0242 eV
partner density 1.338e+11 cm^-2
regions, density window +-4.0e+12 cm^-2: 6
regions, window of 0.8 peak density: 2
regions, monotonic S: 2
regions, square-root conductivity law: 6
regions with built-in-field voltage added: 6
gate loop +-45 V back, +-6 V top: 6 sign changes
2D strip: V/[(S2-S1)*mean dT] = 1.00000000
point: mu1 mu2 (eV), Vback Vtop (V), n1 n2 (1e12 cm^-2)
1: +0.20 +0.10, +43.35 -2.984, +3.100 +0.892
2: +0.10 +0.20, +12.52 +3.284, +0.892 +3.100
3: -0.15 +0.15, -25.40 +5.230, -1.814 +1.814
4: -0.20 -0.10, -43.35 +2.984, -3.100 -0.892
5: -0.10 -0.20, -12.52 -3.284, -0.892 -3.100
6: +0.15 -0.15, +25.40 -5.230, +1.814 -1.814
point: S1 S2 (uV/K), dT (K), V (uV)
1: -65.4 -98.8, 3.20, -106.9
2: -98.8 -65.4, 3.20, +106.9
3: +80.4 -80.4, 3.29, -529.2
4: +65.4 +98.8, 3.20, +106.9
5: +98.8 +65.4, 3.20, -106.9
6: -80.4 +80.4, 3.29, +529.2
point: V smooth junction (uV), built-in-field voltage, overestimate (uV)
1: -107.2, +12.2
2: +107.2, -12.2
3: -536.4, -102.0
4: +107.2, -12.2
5: -107.2, +12.2
6: +536.4, +102.0
junction half width 50 nm
photon energy 2.0 eV, carrier lifetime 1.0 ps
cooling lengths 371 to 616 nm
largest width-averaged dT/T 0.0110
lattice heating, intensity-weighted mean without sideways spreading, 0.126 K
largest gate voltage/oxide thickness at the six points 1.74 MV/cm, rough breakdown 10 MV/cm
tunnel barrier 3.5 eV, mass 0.4 m_e, exponent 162
Mott turning point too low by 26.2 %
success
```
